# Zone-centre s-antibonding conduction mass in a nearest-neighbour sp3 diamond model: a numerical check

```python
# Result under test: in a nearest-neighbour sp3 model of diamond crystals the
# s-antibonding zone-centre level, if separate from both p triplets, disperses
# at small k as E(0) + C k^2, with
#     C = hbar^2/(2 m*) = a^2 Vsp^2/(3 E0) - a^2 |Vss|/8
# a: cubic lattice constant (nm); Vss < 0, Vsp: s-s and s-p hoppings (eV);
# E0: s-antibonding level minus p-bonding triplet at the zone centre (eV).
# Energies are in eV with the p on-site level as zero; k is in 1/nm.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

SIGNS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
D_PAIRS = [(1, 2), (2, 0), (0, 1)]          # d orbitals yz, zx, xy
SP3 = [0, 1, 2, 3]                        # s, px, py, pz
SP3_EXCITED = [0, 1, 2, 3, 4]             # plus an excited s orbital
SP3_D = [0, 1, 2, 3, 5, 6, 7]             # plus the yz, zx, xy orbitals
HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def vxx(p):
    return 4 / 3 * (p["pps"] + 2 * p["ppp"])


def with_gap(p, gap):
    """Set the s on-site energy so that the sp3 level separation is gap."""
    q = dict(p)
    q["Es"] = gap - 4 * abs(p["ss"]) - vxx(p)
    return q


def bond_block(c, p):
    """Two-centre hopping from atom A (rows) to atom B, direction cosines c."""
    t = np.zeros((8, 8))
    t[0, 0] = p["ss"]
    t[0, 1:4] = c * p["sp"]
    t[1:4, 0] = -c * p["sp"]
    t[1:4, 1:4] = np.outer(c, c) * (p["pps"] - p["ppp"]) + np.eye(3) * p["ppp"]
    t[4, 1:4] = c * p.get("xp", 0.0)
    t[1:4, 4] = -c * p.get("xp", 0.0)
    for j, (u, v) in enumerate(D_PAIRS):
        t[0, 5 + j] = t[5 + j, 0] = np.sqrt(3) * c[u] * c[v] * p.get("sd", 0.0)
        for i in range(3):
            triple = c[i] * c[u] * c[v]
            pi_part = (i == u) * c[v] + (i == v) * c[u] - 2 * triple
            value = (np.sqrt(3) * triple * p.get("pds", 0.0)
                     + pi_part * p.get("pdp", 0.0))
            t[1 + i, 5 + j] = value
            t[5 + j, 1 + i] = -value
    return t


def hamiltonian(k, p, orbitals=SP3):
    hop = np.zeros((8, 8), complex)
    for s in SIGNS:
        phase = np.exp(1j * np.dot(k, s) * p["a"] / 4)
        hop += phase * bond_block(s / np.sqrt(3), p)
    onsite = np.diag([p["Es"], 0, 0, 0, p.get("Ex", 0.0)]
                     + [p.get("Ed", 0.0)] * 3)
    sel = np.ix_(orbitals, orbitals)
    return np.block([[onsite[sel], hop[sel]],
                     [hop[sel].conj().T, onsite[sel]]])


def antibonding_energy(k, p, orbitals=SP3):
    """Eigenvalue whose state overlaps most with (sA - sB)/sqrt(2)."""
    energies, states = np.linalg.eigh(hamiltonian(k, p, orbitals))
    overlap = np.abs(states[0] - states[len(orbitals)])
    return energies[np.argmax(overlap)]


def curvature(energy, direction=(1, 0, 0), h=0.02):
    """k^2 coefficient of an even band, by Richardson extrapolation."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    e0 = energy(0 * n)
    coarse = (energy(h * n) - e0) / h**2
    fine = (energy(h / 2 * n) - e0) / (h / 2)**2
    return (4 * fine - coarse) / 3


def band_curvature(p, orbitals=SP3, direction=(1, 0, 0)):
    return curvature(lambda k: antibonding_energy(k, p, orbitals), direction)


def sp_term(p, gap):
    return p["a"]**2 * p["sp"]**2 / (3 * gap)


def ss_term(p):
    return -p["a"]**2 * abs(p["ss"]) / 8


# ---- mass formula on random parameters, directions and level orders
rng = np.random.default_rng(4)
tested = {1: 0, -1: 0}
worst = 0.0
while min(tested.values()) < 15:
    sign = int(rng.choice([-1, 1]))
    gap = sign * rng.uniform(0.6, 2.0)
    trial = dict(a=rng.uniform(0.4, 0.7), ss=-rng.uniform(1, 2.5),
                 sp=rng.uniform(1, 3), pps=rng.uniform(1.5, 3.5),
                 ppp=-rng.uniform(0.3, 1.2))
    if abs(gap - 2 * vxx(trial)) < 0.5:   # accidental degeneracy is excluded
        continue
    trial = with_gap(trial, gap)
    numeric = band_curvature(trial, direction=rng.normal(size=3))
    parts = sp_term(trial, gap), ss_term(trial)
    error = abs(numeric - sum(parts)) / (abs(parts[0]) + abs(parts[1]))
    worst = max(worst, error)
    tested[sign] += 1
assert worst < 1e-4, worst

# ---- example: round parameters in the rough regime of germanium
E0 = 0.9
ge = with_gap(dict(a=0.57, ss=-1.7, sp=2.4, pps=2.8, ppp=-0.8), E0)
gamma = np.linalg.eigvalsh(hamiltonian(np.zeros(3), ge))
expected = sorted([ge["Es"] + 4 * ge["ss"], ge["Es"] - 4 * ge["ss"]]
                  + [-vxx(ge)] * 3 + [vxx(ge)] * 3)
assert np.allclose(gamma, expected, atol=1e-10)
C_sp, C_ss = sp_term(ge, E0), ss_term(ge)
C_num = band_curvature(ge)
mass = HB2_2M / (C_sp + C_ss)
assert abs(C_num - C_sp - C_ss) < 1e-5

# ---- each term on its own: switch the s-p hopping off
C_off = band_curvature(dict(ge, sp=0.0))
assert abs(C_off - C_ss) < 1e-6
assert abs((C_num - C_off) - C_sp) < 1e-5

# ---- linear coupling reaches only the p-bonding combination
step = 1e-4
dH = (hamiltonian([step, 0, 0], ge) - hamiltonian([-step, 0, 0], ge)) / (2 * step)
s_anti, p_bond, p_anti = np.zeros((3, 8))
s_anti[[0, 4]] = 1, -1
p_bond[[1, 5]] = 1, -1
p_anti[[1, 5]] = 1, 1
P = abs(s_anti @ dH @ p_bond) / 2
P_anti = abs(s_anti @ dH @ p_anti) / 2
assert abs(P - ge["a"] * ge["sp"] / np.sqrt(3)) < 1e-6 and P_anti < 1e-9

# ---- closed two-level form along [100], up to the zone boundary
for kx in np.linspace(0, 2 * np.pi / ge["a"], 25):
    c, s = np.cos(kx * ge["a"] / 4), np.sin(kx * ge["a"] / 4)
    off = 4 * ge["sp"] / np.sqrt(3) * s
    pair = np.linalg.eigvalsh([[ge["Es"] - 4 * ge["ss"] * c, off],
                               [off, -vxx(ge) * c]])
    full = np.linalg.eigvalsh(hamiltonian([kx, 0, 0], ge))
    assert all(np.min(np.abs(full - e)) < 1e-9 for e in pair)

# ---- sign change of the mass at the critical s-p hopping
sp_crit = np.sqrt(3 * abs(ge["ss"]) * E0 / 8)
assert band_curvature(dict(ge, sp=0.95 * sp_crit)) < 0
assert band_curvature(dict(ge, sp=1.05 * sp_crit)) > 0

# ---- spin-orbit coupling in the full 16-state problem
DELTA = 0.3
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, l], levi[i, l, j] = 1, -1
H_so = np.zeros((16, 16), complex)
for i in range(3):
    L = np.zeros((4, 4), complex)
    L[1:, 1:] = -1j * levi[i]
    H_so += 2 * DELTA / 3 * np.kron(pauli[i] / 2, np.kron(np.eye(2), L))


def spin_levels(k):
    return np.linalg.eigvalsh(np.kron(np.eye(2), hamiltonian(k, ge)) + H_so)


so_gamma = spin_levels(np.zeros(3))
gap_so = so_gamma[8] - so_gamma[7]
assert abs(gap_so - (E0 - DELTA / 3)) < 1e-9
assert abs(so_gamma[7] - so_gamma[2] - DELTA) < 1e-9
C_so = curvature(lambda k: spin_levels(k)[8], (1, 2, 3))
C_so_formula = P**2 / 3 * (2 / (E0 - DELTA / 3) + 1 / (E0 + 2 * DELTA / 3)) + C_ss
assert abs(C_so - C_so_formula) < 1e-5

# ---- an excited s orbital coupled to p leaves this mass unchanged, provided
# its level is separate from the s-antibonding level (here Ex = 5 eV)
C_excited = band_curvature(dict(ge, Ex=5.0, xp=2.3), SP3_EXCITED, (1, 2, 3))
assert abs(C_excited - C_num) < 1e-5


# ---- a rough d shell, with the zone-centre gap held at E0
def d_model(sd):
    q = dict(ge, Ed=8.0, sd=sd, pds=-2.0, pdp=2.0)
    levels, states = np.linalg.eigh(hamiltonian(np.zeros(3), q, SP3_D))
    weight = np.sum(np.abs(states[[4, 5, 6, 11, 12, 13], 3])**2)
    q["Es"] += E0 - (antibonding_energy(np.zeros(3), q, SP3_D) - levels[3])
    check = np.linalg.eigvalsh(hamiltonian(np.zeros(3), q, SP3_D))
    assert abs(check[4] - check[3] - E0) < 1e-9
    return q, weight


d_par, d_weight = d_model(-2.5)
C_d = band_curvature(d_par, SP3_D)
C_d_flipped = band_curvature(d_model(2.5)[0], SP3_D)
assert C_d > C_num > C_d_flipped          # d admixture adds in phase

# ---- gap change on cooling, thermal energies, other valleys
COOL = 0.1
mass_cold = HB2_2M / band_curvature(with_gap(ge, E0 + COOL))
T = 300.0
kT = const.k * T / const.e
edge = antibonding_energy(np.zeros(3), ge)
k_T = brentq(lambda q: antibonding_energy([q, 0, 0], ge) - edge - kT, 0.01, 1.0)
E_par = C_num * k_T**2
E_111 = antibonding_energy(np.ones(3) * k_T / np.sqrt(3), ge) - edge
E_L = np.linalg.eigvalsh(hamiltonian(np.ones(3) * np.pi / ge["a"], ge))[4] - edge
E_X = np.linalg.eigvalsh(hamiltonian([2 * np.pi / ge["a"], 0, 0], ge))[4] - edge
L_DEPTH, L_MASS, L_COUNT = 0.14, 0.22, 4
ratio = (mass / L_MASS)**1.5 / L_COUNT * np.exp(-L_DEPTH / kT)
N_c = 2 * (mass * const.m_e * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-6

print(f"lattice constant a = {ge['a']:.2f} nm")
print(f"Vss = {ge['ss']:.1f} eV, Vsp = {ge['sp']:.1f} eV")
print(f"Vpp sigma = {ge['pps']:.1f} eV, Vpp pi = {ge['ppp']:.1f} eV")
print(f"Vxx = {vxx(ge):.2f} eV, Es - Ep = {ge['Es']:.2f} eV")
print(f"s-antibonding level (Ep = 0) = {edge:.2f} eV")
print(f"p-bonding, p-antibonding levels = {gamma[1]:.2f}, {gamma[7]:.2f} eV")
print(f"level separation E0 = {edge - gamma[1]:.2f} eV")
print(f"hbar^2/(2 m0) = {HB2_2M:.5f} eV nm^2")
print(f"linear coupling P = {P:.4f} eV nm")
print(f"Kane energy 2 m0 P^2/hbar^2 = {P**2 / HB2_2M:.2f} eV")
print(f"s-p curvature term = {C_sp:.4f} eV nm^2")
print(f"s-s curvature term = {C_ss:.4f} eV nm^2")
print(f"sum of the two terms = {C_sp + C_ss:.4f} eV nm^2")
print(f"curvature from diagonalization = {C_num:.4f} eV nm^2")
print(f"s-s term / s-p term = {100 * abs(C_ss) / C_sp:.1f} percent")
print(f"mass m* = {mass:.4f} m0")
print(f"mass from s-p term alone = {HB2_2M / C_sp:.4f} m0")
print(f"critical Vsp for sign change = {sp_crit:.3f} eV")
print(f"random parameter sets tested = {sum(tested.values())}")
print(f"largest relative error in them = {worst:.1e}")
print(f"spin-orbit splitting (rough) = {DELTA:.1f} eV")
print(f"gap with spin-orbit = {gap_so:.2f} eV")
print(f"mass with spin-orbit = {HB2_2M / C_so:.4f} m0")
print(f"mass with excited s orbital = {HB2_2M / C_excited:.4f} m0")
print(f"d shell: Ed - Ep = {d_par['Ed']:.1f} eV, Vsd = {d_par['sd']:.1f} eV")
print(f"d shell: Vpd sigma, pi = {d_par['pds']:.1f}, {d_par['pdp']:.1f} eV")
print(f"d weight in valence top = {100 * d_weight:.1f} percent")
print(f"mass with d shell, same E0 = {HB2_2M / C_d:.4f} m0")
print(f"gap increase on cooling (rough) = {COOL:.1f} eV")
print(f"mass with that larger gap = {mass_cold:.4f} m0")
print(f"temperature = {T:.0f} K, kT = {1000 * kT:.2f} meV")
print(f"k on [100] at energy kT = {k_T:.4f} 1/nm")
print(f"parabolic energy at that k = {1000 * E_par:.2f} meV")
print(f"energy on [111] at that k = {1000 * E_111:.2f} meV")
print(f"model conduction edge at L minus zone centre = {E_L:.2f} eV")
print(f"model conduction edge at X minus zone centre = {E_X:.2f} eV")
print(f"L valleys below zone centre (rough input) = {L_DEPTH:.2f} eV")
print(f"L density-of-states mass (rough input) = {L_MASS:.2f} m0")
print(f"number of L valleys = {L_COUNT}")
print(f"zone-centre / L electron ratio (parabolic, model mass) = {ratio:.1e}")
print(f"zone-centre effective density of states (parabolic, model mass) = {N_c:.2e} cm^-3")
print("tests ok")
```

Running it gives:

```
lattice constant a = 0.57 nm
Vss = -1.7 eV, Vsp = 2.4 eV
Vpp sigma = 2.8 eV, Vpp pi = -0.8 eV
Vxx = 1.60 eV, Es - Ep = -7.50 eV
s-antibonding level (Ep = 0) = -0.70 eV
p-bonding, p-antibonding levels = -1.60, 1.60 eV
level separation E0 = 0.90 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
linear coupling P = 0.7898 eV nm
Kane energy 2 m0 P^2/hbar^2 = 16.37 eV
s-p curvature term = 0.6931 eV nm^2
s-s curvature term = -0.0690 eV nm^2
sum of the two terms = 0.6241 eV nm^2
curvature from diagonalization = 0.6241 eV nm^2
s-s term / s-p term = 10.0 percent
mass m* = 0.0610 m0
mass from s-p term alone = 0.0550 m0
critical Vsp for sign change = 0.757 eV
random parameter sets tested = 33
largest relative error in them = 2.9e-07
spin-orbit splitting (rough) = 0.3 eV
gap with spin-orbit = 0.80 eV
mass with spin-orbit = 0.0595 m0
mass with excited s orbital = 0.0610 m0
d shell: Ed - Ep = 8.0 eV, Vsd = -2.5 eV
d shell: Vpd sigma, pi = -2.0, 2.0 eV
d weight in valence top = 17.9 percent
mass with d shell, same E0 = 0.0324 m0
gap increase on cooling (rough) = 0.1 eV
mass with that larger gap = 0.0687 m0
temperature = 300 K, kT = 25.85 meV
k on [100] at energy kT = 0.2067 1/nm
parabolic energy at that k = 26.67 meV
energy on [111] at that k = 25.64 meV
model conduction edge at L minus zone centre = 1.45 eV
model conduction edge at X minus zone centre = 3.64 eV
L valleys below zone centre (rough input) = 0.14 eV
L density-of-states mass (rough input) = 0.22 m0
number of L valleys = 4
zone-centre / L electron ratio (parabolic, model mass) = 1.6e-04
zone-centre effective density of states (parabolic, model mass) = 3.79e+17 cm^-3
tests ok
```
